# Event-driven Monte Carlo for tunnelling recombination, validated at large hole excess: a numerical check

```python
"""
Tunnelling recombination of immobile electrons and holes.

Result under test: an electron alone among N_h uniformly placed holes survives
to time t with probability S0 = (1-p)^N_h, p = I(t)/V, where
    I(t) = integral of [1 - exp(-W(r) t)] over space, W(r) = nu exp(-2r/a).
With N_e competing electrons the survival S satisfies 0 <= S - S0 <= B,
    B = (N_e-1)/(N_h+1) * [1 - (1-p)^N_h (1 + N_h p)].
Symbols: a decay length (nm), nu rate prefactor (1/s), V box volume (nm^3).
The event-driven simulation gives every pair one exponential clock and
accepts rings in time order whenever both partners are still present.
"""
import numpy as np
from scipy import constants, integrate, linalg, optimize, special

rng = np.random.default_rng(20240611)
decay_length = 1.0        # nm
prefactor = 1.0e12        # 1/s
hole_density_cm3 = 2.0e17
hole_density = hole_density_cm3 * 1e-21   # 1/nm^3
n_holes = 200
volume = n_holes / hole_density
side = volume ** (1 / 3)
times = np.array([1e-9, 1e-6, 1e-3, 1.0])
log_times = np.log(times)


def g_quadrature(tau):
    """3 * integral of x^2 [1-exp(-tau exp(-x))], x = 2r/a."""
    def integrand(x):
        return -3 * x**2 * np.expm1(-tau * np.exp(-x))
    front = max(np.log(tau), 1.0)
    edges = [0.0, 0.5 * front, front, front + 5, front + 20, front + 60]
    return sum(integrate.quad(integrand, lo, hi, epsabs=1e-11,
                              epsrel=1e-11, limit=200)[0]
               for lo, hi in zip(edges[:-1], edges[1:]))


def g_closed(tau):
    lam = np.log(tau) + np.euler_gamma
    return lam**3 + np.pi**2 / 2 * lam + 2 * special.zeta(3)


def capture_volume(t, a=decay_length, nu=prefactor):
    return np.pi * a**3 / 6 * g_closed(nu * t)


def process_events(log_clock, log_t_max):
    """Return the log recombination time of each electron (inf if alive)."""
    n_e, n_h = log_clock.shape
    death = [np.inf] * n_e
    hole_free = [True] * n_h
    flat = log_clock.ravel()
    candidates = np.flatnonzero(flat < log_t_max)
    for k in candidates[np.argsort(flat[candidates])]:
        e, h = divmod(int(k), n_h)
        if death[e] == np.inf and hole_free[h]:
            death[e] = flat[k]
            hole_free[h] = False
    return np.array(death)


def draw_log_clocks(distance):
    return (np.log(rng.standard_exponential(distance.shape))
            + 2 * distance / decay_length - np.log(prefactor))


def simulate(n_e, runs):
    """Run means of survival with competition and of first-clock survival."""
    alive = np.empty((runs, len(times)))
    alone = np.empty_like(alive)
    for run in range(runs):
        electrons = rng.random((n_e, 3)) * side
        holes = rng.random((n_holes, 3)) * side
        delta = electrons[:, None, :] - holes[None, :, :]
        delta -= side * np.rint(delta / side)
        distance = np.sqrt(np.einsum('ijk,ijk->ij', delta, delta))
        clocks = draw_log_clocks(distance)
        death = process_events(clocks, log_times[-1])
        first = clocks.min(axis=1)
        alive[run] = (death[:, None] > log_times).mean(axis=0)
        alone[run] = (first[:, None] > log_times).mean(axis=0)
    return alive, alone


def mean_and_error(samples):
    return (samples.mean(axis=0),
            samples.std(axis=0, ddof=1) / np.sqrt(len(samples)))


# Closed form of the capture integral against quadrature of its definition
for t in times:
    tau = prefactor * t
    assert abs(g_closed(tau) / g_quadrature(tau) - 1) < 1e-8
remainder = g_quadrature(3.0) - g_closed(3.0)
remainder_bound = 6 * np.exp(-3.0) / 3.0**3
assert 0 < remainder < remainder_bound

# Event rule against the master equation of a small frozen configuration
small_e = np.array([[0, 0, 0], [1.5, 0, 0]], float)
small_h = np.array([[1, 0.8, 0], [0.5, -1.0, 0.3], [3, 1, 0]], float)
small_r = np.linalg.norm(small_e[:, None] - small_h[None], axis=2)
small_rate = np.exp(-2 * small_r / decay_length)   # in units of nu
generator = np.zeros((32, 32))                     # state = 8*e_mask + h_mask
for e_mask in range(4):
    for h_mask in range(8):
        old = 8 * e_mask + h_mask
        for e in range(2):
            for h in range(3):
                if e_mask >> e & 1 and h_mask >> h & 1:
                    new = 8 * (e_mask ^ (1 << e)) + (h_mask ^ (1 << h))
                    generator[new, old] += small_rate[e, h]
                    generator[old, old] -= small_rate[e, h]
small_tau = 15.0
probability = linalg.expm(generator * small_tau)[:, 31]
master = np.array([sum(probability[s] for s in range(32) if (s >> 3) >> e & 1)
                   for e in range(2)])
trials = 40000
small_log_t = np.log(small_tau / prefactor)
survivors = np.zeros(2)
for _ in range(trials):
    survivors += process_events(draw_log_clocks(small_r), small_log_t) == np.inf
small_mc = survivors / trials
small_error = np.sqrt(master * (1 - master) / trials)
small_alone = np.exp(-small_rate.sum(axis=1) * small_tau)
assert np.all(abs(small_mc - master) < 5 * small_error)
assert np.all(master - small_alone > 5 * small_error)

# Large simulations against the independent-acceptor average and the bound
p = capture_volume(times) / volume
s_alone = (1 - p) ** n_holes
s_bulk = np.exp(-hole_density * capture_volume(times))
bracket = (1 - s_alone * (1 + n_holes * p)) / (n_holes + 1)
for p_value, b_value in zip(p, bracket):
    direct = integrate.quad(
        lambda q: q * n_holes * (1 - q) ** (n_holes - 1), 0, p_value)[0]
    assert abs(direct - b_value) < 1e-10
results = {}
for n_e, runs in ((4, 12000), (40, 1000), (200, 200)):
    alive, alone = simulate(n_e, runs)
    s_mc, s_err = mean_and_error(alive)
    a_mc, a_err = mean_and_error(alone)
    excess, x_err = mean_and_error(alive - alone)
    bound = (n_e - 1) * bracket
    assert np.all(abs(a_mc - s_alone) < 5 * a_err)
    assert np.all(s_mc - s_alone > -5 * s_err)
    assert np.all(s_mc - s_alone < bound + 5 * s_err)
    assert np.all(excess < bound + 5 * x_err)
    results[n_e] = (runs, s_mc, s_err, excess, x_err, bound)
assert results[200][1][-1] - s_alone[-1] > 10 * results[200][2][-1]

half_life = np.exp(optimize.brentq(
    lambda lt: hole_density * capture_volume(np.exp(lt)) - np.log(2),
    np.log(1e-9), 0.0))
half_radius = decay_length / 2 * (np.log(prefactor * half_life)
                                  + np.euler_gamma)
end_radius = decay_length / 2 * (np.log(prefactor) + np.euler_gamma)

# Neglected effects; all inputs here are rough typical values
trap_depth = 0.20          # eV
tail_total_cm3 = 1.0e20    # band-tail states
tail_slope = 0.025         # eV
temperature = 20.0         # K
permittivity = 11.9
thickness = 300.0          # nm
k_ev = constants.k / constants.e

# Downward hops: deeper empty states compete with holes at the same rate law
deeper_cm3 = tail_total_cm3 * np.exp(-trap_depth / tail_slope)
deeper = deeper_cm3 * 1e-21
both = deeper + hole_density
hop_first = deeper / both * (1 - np.exp(-both * capture_volume(1.0)))
ball_radius = 25.0
ball = 4 * np.pi / 3 * ball_radius**3
samples = 20000
hops = unrecombined = 0
for _ in range(samples):
    n_h = rng.poisson(hole_density * ball)
    n_t = rng.poisson(deeper * ball)
    clocks = draw_log_clocks(ball_radius * rng.random(n_h + n_t) ** (1 / 3))
    first_hole = clocks[:n_h].min() if n_h else np.inf
    first_tail = clocks[n_h:].min() if n_t else np.inf
    hops += first_tail < min(first_hole, 0.0)      # log(1 s) = 0
    unrecombined += first_hole > 0.0
for count, expected in ((hops, hop_first), (unrecombined, s_bulk[-1])):
    sigma = np.sqrt(expected * (1 - expected) / samples)
    assert abs(count / samples - expected) < 5 * sigma

# Coulomb attraction of the hole lowers the barrier along the tunnel path.
# Rough estimate: the path is cut off a distance a from the hole, and the rate
# factor depends on that choice; its half-life value is applied to all pairs.
coulomb = constants.e / (4 * np.pi * constants.epsilon_0 * permittivity) * 1e9


def exponent_gain(x):
    lowering = coulomb / (half_radius - x) - coulomb / half_radius
    return 2 / decay_length * (1 - np.sqrt(1 - lowering / trap_depth))


coulomb_gain = integrate.quad(exponent_gain, 0, half_radius - decay_length)[0]
s_coulomb = np.exp(-hole_density * capture_volume(
    1e-3, nu=prefactor * np.exp(coulomb_gain)))
s_longer = np.exp(-hole_density * capture_volume(1e-3, a=1.1 * decay_length))

# Film surfaces: part of each shell around the electron lies outside the film
r = np.linspace(1e-6, 40, 2001)
z = np.linspace(0, 40, 401)
inside = (1 + np.minimum(1, z[:, None] / r[None, :])) / 2
shell = -4 * np.pi * r**2 * np.expm1(
    -prefactor * 1e-3 * np.exp(-2 * r / decay_length))
s_depth = np.exp(-hole_density * integrate.simpson(inside * shell, x=r, axis=1))
assert abs(s_depth[-1] - s_bulk[2]) < 1e-5
s_film = s_bulk[2] + 2 / thickness * integrate.simpson(
    s_depth - s_bulk[2], x=z)
release = prefactor * np.exp(-trap_depth / (k_ev * temperature))
release_temperature = trap_depth / (k_ev * np.log(prefactor))

print(f"decay length a = {decay_length:.1f} nm, nu = {prefactor:.0e} 1/s")
print(f"hole density = {hole_density_cm3:.1e} cm^-3")
print(f"holes in box = {n_holes}, box side = {side:.1f} nm")
print(f"g at nu t = 3: remainder {remainder:.5f}, bound {remainder_bound:.5f}")
print(f"small system, nu t = {small_tau:.0f}, survival of electrons 1, 2:")
print(f"  master equation  {master[0]:.4f} {master[1]:.4f}")
print(f"  event simulation {small_mc[0]:.4f} {small_mc[1]:.4f}")
print(f"  no competition   {small_alone[0]:.4f} {small_alone[1]:.4f}")
print("t (s), I (nm^3), n_h I, S0 in box, S0 infinite sample:")
for i, t in enumerate(times):
    volume_t = capture_volume(t)
    print(f"  {t:.0e} {volume_t:8.1f} {hole_density * volume_t:.4f}"
          f" {s_alone[i]:.4f} {s_bulk[i]:.4f}")
for n_e, (runs, s_mc, s_err, excess, x_err, bound) in results.items():
    print(f"N_e = {n_e}, n_e = {n_e / volume * 1e21:.1e} cm^-3, runs = {runs}")
    print("  t (s), S, error, excess, its error, bound B:")
    for i, t in enumerate(times):
        print(f"  {t:.0e} {s_mc[i]:.4f} {s_err[i]:.4f} {excess[i]:.5f}"
              f" {x_err[i]:.5f} {bound[i]:.5f}")
print(f"half-life (infinite sample) = {half_life:.2e} s")
print(f"capture radius at half-life = {half_radius:.2f} nm")
print(f"capture radius at 1 s = {end_radius:.2f} nm")
print(f"trap depth = {trap_depth:.2f} eV, T = {temperature:.0f} K")
print(f"tail states = {tail_total_cm3:.0e} cm^-3, slope = {tail_slope} eV")
print(f"deeper tail states = {deeper_cm3:.2e} cm^-3")
print(f"downward hop before recombining, by 1 s: formula {hop_first:.4f},"
      f" sampled {hops / samples:.4f}")
print(f"relative permittivity = {permittivity}")
print(f"Coulomb rate factor at half-life radius = {np.exp(coulomb_gain):.2f}")
print(f"S at 1 ms: model {s_bulk[2]:.4f}, with Coulomb {s_coulomb:.4f}")
print(f"S at 1 ms with a larger by 10 % = {s_longer:.4f}")
print(f"S at 1 ms in a film of {thickness:.0f} nm = {s_film:.4f}")
print(f"thermal release rate = {release:.1e} 1/s")
print(f"release reaches 1 per s at T = {release_temperature:.0f} K")
print("tests ok")
```

Running it gives:

```
decay length a = 1.0 nm, nu = 1e+12 1/s
hole density = 2.0e+17 cm^-3
holes in box = 200, box side = 100.0 nm
g at nu t = 3: remainder 0.00333, bound 0.01106
small system, nu t = 15, survival of electrons 1, 2:
  master equation  0.1674 0.0979
  event simulation 0.1671 0.0998
  no competition   0.0695 0.0298
t (s), I (nm^3), n_h I, S0 in box, S0 infinite sample:
  1e-09    240.2 0.0480 0.9531 0.9531
  1e-06   1599.5 0.3199 0.7260 0.7262
  1e-03   5116.5 1.0233 0.3585 0.3594
  1e+00  11826.5 2.3653 0.0926 0.0939
N_e = 4, n_e = 4.0e+15 cm^-3, runs = 12000
  t (s), S, error, excess, its error, bound B:
  1e-09 0.9552 0.0009 0.00002 0.00002 0.00002
  1e-06 0.7241 0.0020 0.00054 0.00011 0.00062
  1e-03 0.3609 0.0022 0.00273 0.00024 0.00410
  1e+00 0.0947 0.0013 0.00248 0.00023 0.01027
N_e = 40, n_e = 4.0e+16 cm^-3, runs = 1000
  t (s), S, error, excess, its error, bound B:
  1e-09 0.9523 0.0010 0.00015 0.00006 0.00022
  1e-06 0.7336 0.0022 0.00698 0.00041 0.00809
  1e-03 0.3910 0.0023 0.02937 0.00084 0.05330
  1e+00 0.1306 0.0016 0.03685 0.00093 0.13356
N_e = 200, n_e = 2.0e+17 cm^-3, runs = 200
  t (s), S, error, excess, its error, bound B:
  1e-09 0.9535 0.0010 0.00075 0.00014 0.00111
  1e-06 0.7586 0.0020 0.03088 0.00092 0.04129
  1e-03 0.5011 0.0019 0.14465 0.00155 0.27199
  1e+00 0.3173 0.0017 0.22620 0.00158 0.68150
half-life (infinite sample) = 7.32e-05 s
capture radius at half-life = 9.34 nm
capture radius at 1 s = 14.10 nm
trap depth = 0.20 eV, T = 20 K
tail states = 1e+20 cm^-3, slope = 0.025 eV
deeper tail states = 3.35e+16 cm^-3
downward hop before recombining, by 1 s: formula 0.1346, sampled 0.1350
relative permittivity = 11.9
Coulomb rate factor at half-life radius = 2.38
S at 1 ms: model 0.3594, with Coulomb 0.3158
S at 1 ms with a larger by 10 % = 0.2561
S at 1 ms in a film of 300 nm = 0.3653
thermal release rate = 4.0e-39 1/s
release reaches 1 per s at T = 84 K
tests ok
```
